# Ballistic resistance of a two-dimensional channel between two contacts

When the on-resistance of a short transistor is calculated, a value has to be entered for the contacts even if the metal–semiconductor interfaces are taken to be perfect. Entering zero is wrong for a channel of finite width. A two-dimensional channel passes a finite number of electron waves, each with a finite conductance, and the resulting resistance remains when all scattering has been removed. This section derives that resistance, its dependence on sheet density, and the corrections that decide whether it matters in a given device.

## Model and conventions

The channel is uniform, with width $W$ along $y$ and current along $x$. Electrons occupy one subband of the confining well and one valley, with spin degeneracy 2. The energy $E(k)$ depends only on $k=|\mathbf k|$, increases with $k$, and is measured from the subband bottom. The sheet density is $n$. To begin with, the temperature is zero, the bias is small, nothing scatters inside the channel, and the contacts are reflectionless: an electron reaching the end of the channel enters the contact with certainty.

The algebra uses atomic units, $\hbar=e=m_e=1$. Then $h=2\pi$, and the resistance quantum $h/(2e^2)$ equals $\pi$. Currents are particle currents. Restoring the negative charge reverses both the electric current and the voltage, so their ratio is unchanged.

Each spin state occupies an area $(2\pi)^2$ of $k$-space per unit area of channel. Filling a disc of radius $k_F$ with two spins gives

$$n=\frac{2\,\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}. \tag{1}$$

## Conductance of one mode

Hard walls at $y=0$ and $y=W$ restrict the transverse wave to $\sin(k_y y)$ with $k_y=j\pi/W$, $j=1,2,\dots$ Each $j$ defines a mode, which is a one-dimensional band in $k_x$ with bottom $\varepsilon_j=E(j\pi/W)$.

Electrons moving right came from the left contact and carry its Fermi function $f_L$, with chemical potential $\mu_L$. Those moving left carry $f_R$, with $\mu_R$. This is where reflectionless contacts are needed, since a reflecting contact would mix the two populations. One mode has $dk_x/(2\pi)$ states per unit length and spin, so

$$I_j=2\int_0^\infty\frac{dk_x}{2\pi}\,v_x\,(f_L-f_R),\qquad v_x=\frac{\partial E}{\partial k_x}. \tag{2}$$

The left-movers have been folded onto $k_x>0$ by the symmetry $E(-k_x)=E(k_x)$, and their opposite velocity gives the minus sign. Since $v_x\,dk_x=dE$ at fixed $j$,

$$I_j=\frac1\pi\int_{\varepsilon_j}^\infty dE\,(f_L-f_R)=\frac{\mu_L-\mu_R}{\pi}. \tag{3}$$

The last form holds at zero temperature when both chemical potentials lie above $\varepsilon_j$. A fast mode has proportionally fewer states per unit energy, so the velocity cancels. With $V=\mu_L-\mu_R$, each open mode has conductance $1/\pi$, that is, $2e^2/h$.

## Counting modes

A mode is open if $\varepsilon_j<\mu$, which for an isotropic band means $j\pi/W<k_F$. The number of open modes is

$$N=\left\lfloor\frac{k_FW}{\pi}\right\rfloor\;\longrightarrow\;\frac{k_FW}{\pi}\qquad(k_FW\gg1). \tag{4}$$

A lattice calculation shows the count at work. Take a square-lattice strip with 30 rows of spacing $a$, so that the walls are $31a$ apart, and $ka=0.45$. Equation (4) gives $0.45\times31/\pi=4.44$, hence four modes. The transmission summed over modes for one spin, calculated from the lattice Green function, is 4.000. Raising the site energy on one slice by half the hopping energy lowers it to 2.48: the modes are still open, but they are partly reflected.

For the wide clean channel, (3) and (4) give

$$\frac GW=\frac{N}{\pi W}=\frac{k_F}{\pi^2}. \tag{5}$$

Inverting and inserting (1),

$$RW=\frac{\pi^2}{k_F}=\frac{\pi^2}{\sqrt{2\pi n}}=\sqrt{\frac{\pi^4}{2\pi n}}=\sqrt{\frac{\pi^3}{2n}}. \tag{6}$$

To return to SI units, one factor $\pi$ in $\pi^2/k_F$ becomes $h/(2e^2)$, while the other came from the mode spacing and stays:

$$RW=\frac{h}{2e^2}\frac{\pi}{k_F}=\frac{h}{2e^2}\sqrt{\frac{\pi}{2n}}. \tag{7}$$

The "per-width value" is the product $RW$, quoted in $\Omega\,$mm. The resistance $R$ itself varies as $1/(W\sqrt n)$. The square root has a geometric origin: density measures the area of the Fermi disc, whereas the number of modes measures its diameter. By contrast, a diffusive sheet resistance falls as $1/n$ at fixed mobility.

The exponent can also be obtained without replacing the mode count by its smooth limit. A mode with longitudinal Fermi wavenumber $k_j$ holds $2k_j/\pi$ electrons per unit length. Filling the modes of a channel 4 µm wide in this way, at nine densities between $2\times10^{12}$ and $2\times10^{13}$ cm$^{-2}$, and fitting $\log(RW)$ against $\log n$, gives a slope of $-0.500$.

## The same result from the Fermi disc

The flux carried by all right-moving states filled up to $\mu$ is

$$J(\mu)=2\int_{v_x>0}\frac{d^2k}{(2\pi)^2}\,v_x\,\theta(\mu-E), \tag{8}$$

where $\theta$ is the unit step. For an isotropic band $v_x=(dE/dk)\cos\phi$, where $\phi$ is the angle from $x$. Therefore

$$J=\frac{1}{2\pi^2}\int_{-\pi/2}^{\pi/2}\!\cos\phi\,d\phi\int_0^{k_F}\!k\frac{dE}{dk}\,dk=\frac1{\pi^2}\int_0^\mu k(E)\,dE, \tag{9}$$

because the angular integral is 2. The net current per width is $J(\mu_L)-J(\mu_R)$, and $dJ/d\mu=k_F/\pi^2$ reproduces (5). No mass or band shape enters at given $n$, so nonparabolicity leaves the zero-temperature, small-bias result unchanged while the band stays isotropic.

Anisotropy does matter. Let $E=k_x^2/(2m_x)+k_y^2/(2m_y)$. At each $k_y$ the argument of (3) applies, so $G/W=k_{y,\max}/\pi^2$ with $k_{y,\max}=\sqrt{2m_y\mu}$. The area of the ellipse gives $n=\sqrt{m_xm_y}\,\mu/\pi$. Eliminating $\mu$,

$$k_{y,\max}=\sqrt{2\pi n}\left(\frac{m_y}{m_x}\right)^{1/4}. \tag{10}$$

A heavier transverse mass widens the Fermi contour across the current and lowers $R$.

If several isotropic subbands or valleys hold densities $n_i$ and conduct independently, their conductances add:

$$\frac GW=\sqrt{\frac{2}{\pi^3}}\sum_i\sqrt{n_i}. \tag{11}$$

Since $(\sum_i\sqrt{n_i})^2\ge\sum_i n_i$, sharing a fixed total density raises $G$. For a wide channel with one isotropic subband and valley at given $n$, reflection can only raise $RW$ above (6), because no mode can transmit more than fully. Since sharing the density or an anisotropic mass can lower $RW$, (6) is not a lower bound for every two-dimensional channel.

## Where the voltage drops

Inside the ballistic channel half the states, the right-movers, are filled to $\mu_L$ and the other half to $\mu_R$. To first order in $V$, the density equals that of an equilibrium channel at $(\mu_L+\mu_R)/2$. If this value defines the local electrochemical potential, it is constant along the channel, and half the drop occurs at each end. This justifies assigning $RW/2$ to each contact, although the calculation determines the resistance of the pair.

## Adding scattering

Let elastic, isotropic scattering act with mean free path $\lambda=k_F\tau/m$, where $\tau$ is the scattering time. The mobility is $b=\tau/m$, so $\lambda=k_Fb$, or $\hbar k_Fb/e$ in SI units. The sheet resistance follows from (1):

$$\rho_s=\frac1{nb}=\frac{2\pi}{k_F^2}\frac{k_F}{\lambda}=\frac{2\pi}{k_F\lambda}. \tag{12}$$

Adding $\rho_sL$ for a channel of length $L$ to the ballistic value $R_bW=\pi^2/k_F$ gives the series estimate

$$RW\approx\frac{\pi^2}{k_F}+\frac{2\pi L}{k_F\lambda}=R_bW\left(1+\frac{2L}{\pi\lambda}\right). \tag{13}$$

This sum is an interpolation. For $L\ll\lambda$ the first correction can be found directly. An electron at angle $\phi$ travels $L/\cos\phi$ and scatters with probability $L/(\lambda\cos\phi)$. Its share of the incident flux is $\tfrac12\cos\phi\,d\phi$. The scattered fraction is therefore $\pi L/(2\lambda)$, and half of it returns to the source. Thus $R/R_b\approx1+\pi L/(4\lambda)$, with slope 0.785 instead of the 0.637 in (13). The series estimate is slightly low for short channels.

For intermediate lengths the Boltzmann equation

$$\lambda\cos\phi\,\frac{\partial f}{\partial x}=\bar f-f \tag{14}$$

can be solved numerically on a grid of positions and angles, where $\bar f$ is the angular average and the incoming occupation is 1 at one contact and 0 at the other. Between $L=4\lambda$ and $8\lambda$ the solution gives a mean slope of 0.636 for $R/R_b$ against $L/\lambda$, close to $2/\pi=0.637$.

## Imperfect contacts

Suppose each contact transmits a fraction $T_c$ of the electrons in every mode, and that phase coherence between the contacts is lost. Summing the multiple reflections,

$$T=T_c^2\sum_{p=0}^\infty(1-T_c)^{2p}=\frac{T_c^2}{1-(1-T_c)^2}=\frac{T_c}{2-T_c}. \tag{15}$$

The resistance is $R_b/T=R_b(2/T_c-1)$, so one contact contributes

$$R_cW=R_bW\left(\frac1{T_c}-\frac12\right). \tag{16}$$

For $T_c=1$ this is half the ballistic value. A contact resistance obtained by extrapolating long-channel data to $L=0$ contains this half approximately, as (13) shows, so the ballistic term should not be added to it again.

## A gallium nitride channel

Take rough typical values for an AlGaN/GaN channel: $n=10^{13}$ cm$^{-2}$, effective mass $m=0.2$, and mobility 1500 cm$^2$/Vs. Equation (1) gives

$$k_F=\sqrt{2\pi\times0.1\ \mathrm{nm^{-2}}}=0.793\ \mathrm{nm^{-1}},$$

so there are $k_F/\pi=252$ modes per micrometre. Equation (7) then gives

$$RW=12906\ \Omega\times\frac{\pi}{0.793\ \mathrm{nm^{-1}}}=5.1\times10^4\ \Omega\,\mathrm{nm}=0.051\ \Omega\,\mathrm{mm},$$

or 0.026 $\Omega\,$mm per contact. In atomic units $RW$ is 235. Within the one-subband, zero-temperature model, $RW$ doubles to 0.102 $\Omega\,$mm at one quarter of the density and halves to 0.026 $\Omega\,$mm at four times the density. A real GaN channel leaves the model at both ends. At the lower density the Fermi energy is only 0.030 eV, comparable with $k_BT$ at room temperature, and temperature alone raises $R$ by about 30% at 300 K. At the higher density further subbands are occupied and $RW$ falls below the one-subband value.

**Scattering.** The mean free path is 78 nm and the sheet resistance 416 $\Omega$ per square. The model treats all scattering as elastic, whereas in GaN at room temperature much of it is inelastic scattering by optical phonons, so the values below are estimates. For a contact-to-contact length of 50 nm, (13) gives a factor $1+2\times50/(78.3\,\pi)=1.41$. The Boltzmann solution gives 1.44, or $RW=0.074\ \Omega\,$mm. In that solution the resistance between a contact and the adjacent edge of the channel is $0.46R_b$, slightly below the ballistic half. The interior therefore accounts for $(1.44-2\times0.46)R_b=0.52R_b$, more than the $0.41R_b$ expected from $\rho_sL$. The total is well defined, but its division into contact and channel parts depends on the convention.

If the whole 0.074 $\Omega\,$mm were attributed to diffusive transport over 50 nm, the apparent sheet resistance would be about 1470 $\Omega$ per square. At the same density the inferred mobility would be $1500\times416/1470\approx420$ cm$^2$/Vs, although the scattering in the model has not changed.

**Temperature.** At finite temperature (9) becomes $G/W=\pi^{-2}\int k(E)(-\partial f/\partial E)\,dE$. For a parabolic band $k\propto\sqrt E$. The Sommerfeld expansion adds $(\pi^2/6)(k_BT)^2$ times the second derivative, $-\tfrac14E^{-3/2}$, so

$$\frac{G(T)}{G(0)}\approx1-\frac{\pi^2}{24}\left(\frac{k_BT}{E_F}\right)^2. \tag{17}$$

At fixed density the chemical potential of a parabolic two-dimensional band differs from $E_F=\pi n/m$ by an exponentially small amount when $k_BT\ll E_F$. Here $E_F=0.120$ eV. Numerical integration at fixed density raises $R$ by 2.5% at 300 K and 6.1% at 450 K, relative to zero temperature. The leading term (17) gives only 2.0% and 4.5%, because $k_BT/E_F=0.22$ and $0.32$ are not small enough for the higher terms to be dropped.

**A second subband.** The spacing can be estimated from a triangular well with the mean field $en/(2\epsilon)$. A relative permittivity of 10 gives 0.90 MV/cm, and the first two Airy levels are then 0.20 eV apart. Including the second level at 300 K changes $R$ by $+1.4\%$ relative to the ideal value, instead of $+2.5\%$. If the spacing is halved to 0.10 eV, below $E_F$, the change becomes $-12\%$ at the same total density. The subband spacing is thus a sensitive input. In a real well the field weakens away from the interface, which tends to bring the second level closer to the first than the triangular estimate suggests. The smaller spacing is the more realistic one. A self-consistent Hartree solution of the well at this density, with a background depletion charge of $10^{11}$ to $10^{12}$ cm$^{-2}$, gives a spacing of about 0.11 to 0.13 eV at 300 K and an $R$ some 7 to 13% below the one-subband value. The figure 0.051 $\Omega\,$mm is therefore somewhat high for such a channel, and the exact value depends on the layer structure.

**Bias and width.** With $\mu_{L,R}=E_F\pm V/2$, averaging $\sqrt E$ over the bias window gives $G/G_0\approx1-V^2/(96E_F^2)$, where $G_0$ is the small-bias value. At 0.05 V this raises $R$ by 0.2%, and the ideal current is $0.05/0.0512=0.98$ A/mm. The result does not describe operation at drain biases of volts. In a fin 50 nm wide at zero temperature, filling the modes explicitly at the same $n$ gives 12 modes, against 12.62 from the wide-channel expression, so $R$ is 5.1% higher. At zero temperature the sign depends on the exact width, because the mode number changes in steps: at 50.5 nm a thirteenth mode is open and $R$ is 2.0% lower than the wide-channel value. These two percentages do not apply at room temperature. Near the Fermi level the mode bottoms are only about $2E_F/N\approx0.02$ eV apart, less than $k_BT=0.026$ eV at 300 K, so the steps are smoothed out. What remains at 300 K is a steady increase of $R$ by about 1.3% over the wide channel at the same temperature.

**Comparison with real devices.** The density, mass and mobility are ordinary for this material system, but 50 nm between contacts is far shorter than in typical GaN transistors. With 1 µm between contacts and the same mobility, $\rho_sL=0.42\ \Omega\,$mm, about eight times the ballistic term. Real contacts also reflect. A good contact has roughly 0.1 $\Omega\,$mm, and (16) then gives $T_c=1/(0.5+0.10/0.0512)=0.41$, if all of that resistance is ascribed to mode-independent transmission. The two contacts together contribute 0.20 $\Omega\,$mm, four times the ideal value. Even if the whole bias of 0.05 V fell inside the 50 nm channel, the mean field there would be 0.01 MV/cm, far below a rough breakdown field of 3 MV/cm. In-plane anisotropy is absent at the band bottom of c-plane GaN; in another material, $m_y/m_x=1.1$ would lower $R$ by 2.4% according to (10).

For these parameters, contact reflection and channel scattering are the first corrections to include. The ballistic term becomes a substantial part of the total when $L$ is comparable with $\lambda$ and $T_c$ is not small.
